# Hole masses and polarized optical transitions in a quantum well: test program

```python
"""Luttinger holes in a [001] quantum well: masses and optical strengths.

Results under test (Hartree atomic units, hole energies positive):
  diagonal inverse masses: heavy g1-2*g2 along z, g1+g2 in plane;
                           light g1+2*g2 along z, g1-g2 in plane;
  subband coupling changes the in-plane values by a convergent sum;
  heavy:light interband strengths are 3:1 in plane and 0:4 along z;
  a 2D exciton has binding 2*mu/eps^2 and contact density 8*mu^2/(pi*eps^2).
g1, g2, g3: Luttinger parameters; L: hard-wall well width;
mu: electron-hole reduced mass; eps: dielectric constant.
"""
import numpy as np
from numpy.polynomial import legendre, laguerre
from scipy.linalg import eigh
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9

# Spin-3/2 matrices, ordered m = 3/2, 1/2, -1/2, -3/2
m_values = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
J = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
     np.diag(m_values)]


def luttinger(k, g):
    """Four-band hole Hamiltonian for a numerical wavevector k."""
    g1, g2, g3 = g
    h = (g1 + 2.5 * g2) * np.dot(k, k) * np.eye(4, dtype=complex)
    for i in range(3):
        h -= 2 * g2 * k[i]**2 * J[i] @ J[i]
        j = (i + 1) % 3
        h -= 2 * g3 * k[i] * k[j] * (J[i] @ J[j] + J[j] @ J[i])
    return h / 2


# Polynomial envelopes (1-x^2) P_n(x), zero at both walls
n_basis = 16
x, weight = legendre.leggauss(48)
phi, dphi = [], []
for n in range(n_basis):
    coefficients = legendre.legmul([2/3, 0, -2/3], [0] * n + [1])
    phi.append(legendre.legval(x, coefficients))
    dphi.append(legendre.legval(x, legendre.legder(coefficients)))
phi, dphi = np.array(phi), np.array(dphi)
overlap = (phi * weight) @ phi.T
derivative = (phi * weight) @ dphi.T
kinetic = (dphi * weight) @ dphi.T


def well_levels(k_plane, angle, g, L):
    """All levels of the full four-component hard-wall well."""
    kx, ky = k_plane * np.cos(angle), k_plane * np.sin(angle)
    a0 = luttinger([kx, ky, 0], g)
    a2 = luttinger([0, 0, 1], g)
    a1 = luttinger([kx, ky, 1], g) - a0 - a2
    h = (np.kron(overlap, a0) + np.kron(-2j * derivative / L, a1)
         + np.kron(4 * kinetic / L**2, a2))
    return eigh(h, np.kron(overlap, np.eye(4)), eigvals_only=True)


def level_energy(n, kind, g, L):
    sign = -1 if kind == "heavy" else 1
    return (g[0] + sign * 2 * g[1]) * (np.pi * n / L)**2 / 2


def coupled_inverse_mass(kind, g):
    """In-plane inverse mass of the first subband from the derived sum."""
    g1, g2, g3 = g
    if kind == "light":
        g2 = -g2
    m = np.arange(2, 2002, 2, dtype=float)
    terms = m**2 / ((m**2-1)**2 * ((g1+2*g2)*m**2 - (g1-2*g2)))
    return g1 + g2 - 192 * g3**2 / np.pi**2 * terms.sum()


def numerical_inverse_mass(kind, g, L, angle):
    guess = level_energy(1, kind, g, L)
    k = 0.002 * np.pi / L
    energies = []
    for kp in (0.0, k):
        levels = well_levels(kp, angle, g, L)
        energies.append(levels[np.argmin(abs(levels - guess))])
    assert abs(energies[0] / guess - 1) < 1e-8
    return 2 * (energies[1] - energies[0]) / k**2


g_main, g_second = (5.0, 1.0, 1.0), (7.0, 2.0, 3.0)
L, electron_mass, eps = 40.0, 0.1, 10.0
kinds = ("heavy", "light")

# Diagonal masses, read from the spin-matrix Hamiltonian
for g in (g_main, g_second):
    along_z = 2 * np.diag(luttinger([0, 0, 1], g)).real
    in_plane = 2 * np.diag(luttinger([0.6, 0.8, 0], g)).real
    g1, g2, _ = g
    assert np.allclose(along_z, [g1-2*g2, g1+2*g2, g1+2*g2, g1-2*g2])
    assert np.allclose(in_plane, [g1+g2, g1-g2, g1-g2, g1+g2])
    assert along_z[0] < along_z[1] and in_plane[0] > in_plane[1]

# Coupled masses: perturbation sum against full diagonalization
numerical = {}
for g in (g_main, g_second):
    for kind in kinds:
        formula = coupled_inverse_mass(kind, g)
        for angle in (0.0, 0.5):
            value = numerical_inverse_mass(kind, g, L, angle)
            # finite k leaves a relative error of order 1e-4 or less,
            # larger near the close light-1/heavy-2 pair of the second set
            assert abs(value / formula - 1) < 2e-3
        numerical[g, kind] = value
        wider = numerical_inverse_mass(kind, g, 2 * L, 0.5)
        assert abs(wider / value - 1) < 1e-4
assert coupled_inverse_mass("heavy", g_main) > \
    coupled_inverse_mass("light", g_main) > 0
assert coupled_inverse_mass("light", g_second) < 0

# Optical strengths from orbital p states times spin, via J^2 and Jz^2
orbital = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital[a, b, c], orbital[a, c, b] = -1j, 1j
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
total = [np.kron(orbital[i], np.eye(2)) + np.kron(np.eye(3), pauli[i] / 2)
         for i in range(3)]
values, vectors = np.linalg.eigh(sum(t @ t for t in total)
                                 + 0.1 * total[2] @ total[2])
projector = {}
for kind, m in (("heavy", 1.5), ("light", 0.5)):
    chosen = vectors[:, abs(values - 3.75 - 0.1 * m**2) < 1e-8]
    assert chosen.shape[1] == 2
    projector[kind] = chosen @ chosen.conj().T


def strength(kind, polarization):
    """Sum over spin partners, in units of |P|^2/3."""
    states = np.kron(np.reshape(polarization, (3, 1)), np.eye(2))
    return 3 * np.trace(states.conj().T @ projector[kind] @ states).real


plane = {kind: strength(kind, [1, 0, 0]) for kind in kinds}
growth = {kind: strength(kind, [0, 0, 1]) for kind in kinds}
assert np.allclose([plane["heavy"], plane["light"]], [3, 1])
assert np.allclose([growth["heavy"], growth["light"]], [0, 4])
for theta in (0.3, 1.1):
    e = [np.sin(theta) * np.cos(0.7), np.sin(theta) * np.sin(0.7),
         np.cos(theta)]
    assert np.isclose(strength("heavy", e), 3 * np.sin(theta)**2)
    assert np.isclose(strength("light", e), 1 + 3 * np.cos(theta)**2)
# Explicit m=3/2 and m=1/2 states, in order X up, X down, Y up, ...
heavy_state = np.array([-1, 0, -1j, 0, 0, 0]) / np.sqrt(2)
light_state = np.array([0, -1, 0, -1j, 2, 0]) / np.sqrt(6)
for kind, state, m in (("heavy", heavy_state, 1.5),
                       ("light", light_state, 0.5)):
    assert np.allclose(projector[kind] @ state, state)
    assert np.allclose(total[2] @ state, m * state)


def radial_exciton(mu):
    """2D exciton by diagonalization in Laguerre functions."""
    scale, size = 0.04, 18
    t, w = laguerre.laggauss(45)
    f, df = [], []
    for n in range(size):
        c = np.eye(size)[n]
        f.append(laguerre.lagval(t, c))
        df.append(laguerre.lagval(t, laguerre.lagder(c)) - f[-1] / 2)
    f, df = np.array(f), np.array(df)
    s = 2 * np.pi / scale**2 * (f * w * t) @ f.T
    h = (np.pi / mu * (df * w * t) @ df.T
         - 2 * np.pi / (eps * scale) * (f * w) @ f.T)
    energies, c = eigh(h, s)
    return -energies[0], c[:, 0].sum()**2


def reduced_mass(inverse_hole_mass):
    return 1 / (1 / electron_mass + inverse_hole_mass)


diagonal = {"heavy": g_main[0] + g_main[1], "light": g_main[0] - g_main[1]}
coupled = {kind: coupled_inverse_mass(kind, g_main) for kind in kinds}
mu_diag, binding, contact = {}, {}, {}
for kind in kinds:
    mu = mu_diag[kind] = reduced_mass(diagonal[kind])
    binding[kind], contact[kind] = radial_exciton(mu)
    assert abs(binding[kind] / (2 * mu / eps**2) - 1) < 1e-7
    assert abs(contact[kind] / (8 * mu**2 / (np.pi * eps**2)) - 1) < 1e-6
peak_ratio = (plane["heavy"] * contact["heavy"]
              / (plane["light"] * contact["light"]))
assert np.isclose(peak_ratio, 3 * (mu_diag["heavy"]/mu_diag["light"])**2)
assert peak_ratio < 3
mu_coupled = {kind: reduced_mass(coupled[kind]) for kind in kinds}
contact_coupled = {k: radial_exciton(mu_coupled[k])[1] for k in kinds}
peak_coupled = 3 * contact_coupled["heavy"] / contact_coupled["light"]

print("Main model: g1, g2, g3 =", *g_main, "(dimensionless)")
print(f"Well width = {L:.1f} bohr = {L*BOHR_NM:.3f} nm")
print(f"Electron mass = {electron_mass:.2f} m_e; eps = {eps:.1f}")
for kind, sign in (("heavy", -1), ("light", 1)):
    z_inverse = g_main[0] + sign * 2 * g_main[1]
    print(f"{kind}: growth-axis mass = {1/z_inverse:.4f} m_e")
    print(f"{kind}: diagonal in-plane mass = {1/diagonal[kind]:.4f} m_e")
    print(f"{kind}: coupled inverse mass, sum = {coupled[kind]:.4f} 1/m_e")
    print(f"{kind}: same, diagonalization = "
          f"{numerical[g_main, kind]:.4f} 1/m_e")
    print(f"{kind}: coupled in-plane mass = {1/coupled[kind]:.4f} m_e")
    print(f"{kind}: first level = "
          f"{level_energy(1, kind, g_main, L):.6f} hartree")
print(f"heavy: second level = "
      f"{level_energy(2, 'heavy', g_main, L):.6f} hartree")
splitting = (level_energy(1, "light", g_main, L)
             - level_energy(1, "heavy", g_main, L))
print(f"First light-heavy splitting = {splitting:.6f} hartree"
      f" = {splitting*HARTREE_EV:.4f} eV")
print("Second model: g1, g2, g3 =", *g_second, "(dimensionless)")
for kind, sign in (("heavy", 1), ("light", -1)):
    value = coupled_inverse_mass(kind, g_second)
    print(f"{kind}: diagonal inverse in-plane mass = "
          f"{g_second[0]+sign*g_second[1]:.4f} 1/m_e")
    print(f"{kind}: coupled inverse mass, sum = {value:.3f} 1/m_e")
    print(f"{kind}: same, diagonalization = "
          f"{numerical[g_second, kind]:.3f} 1/m_e")
    print(f"{kind}: coupled in-plane mass = {1/value:.5f} m_e")
print("Strengths in units of |P|^2/3:")
for kind in kinds:
    print(f"{kind}: in plane = {abs(plane[kind]):.4f}, "
          f"along z = {abs(growth[kind]):.4f}")
print("Main model, 2D excitons with diagonal masses:")
for kind in kinds:
    print(f"{kind}: reduced mass = {mu_diag[kind]:.5f} m_e")
    print(f"{kind}: decay length = {eps/(2*mu_diag[kind]):.2f} bohr")
    print(f"{kind}: binding = {binding[kind]:.6f} hartree"
          f" = {binding[kind]*HARTREE_EV:.5f} eV")
    print(f"{kind}: contact density = {contact[kind]:.4e} bohr^-2")
print(f"In-plane peak ratio, diagonal masses = {peak_ratio:.4f}")
for kind in kinds:
    print(f"{kind}: coupled reduced mass = {mu_coupled[kind]:.5f} m_e")
print(f"In-plane peak ratio, coupled masses = {peak_coupled:.4f}")
print("tests ok")
```

Printed output:

```
Main model: g1, g2, g3 = 5.0 1.0 1.0 (dimensionless)
Well width = 40.0 bohr = 2.117 nm
Electron mass = 0.10 m_e; eps = 10.0
heavy: growth-axis mass = 0.3333 m_e
heavy: diagonal in-plane mass = 0.1667 m_e
heavy: coupled inverse mass, sum = 5.6378 1/m_e
heavy: same, diagonalization = 5.6378 1/m_e
heavy: coupled in-plane mass = 0.1774 m_e
heavy: first level = 0.009253 hartree
light: growth-axis mass = 0.1429 m_e
light: diagonal in-plane mass = 0.2500 m_e
light: coupled inverse mass, sum = 2.2282 1/m_e
light: same, diagonalization = 2.2282 1/m_e
light: coupled in-plane mass = 0.4488 m_e
light: first level = 0.021590 hartree
heavy: second level = 0.037011 hartree
First light-heavy splitting = 0.012337 hartree = 0.3357 eV
Second model: g1, g2, g3 = 7.0 2.0 3.0 (dimensionless)
heavy: diagonal inverse in-plane mass = 9.0000 1/m_e
heavy: coupled inverse mass, sum = 7.009 1/m_e
heavy: same, diagonalization = 7.009 1/m_e
heavy: coupled in-plane mass = 0.14267 m_e
light: diagonal inverse in-plane mass = 5.0000 1/m_e
light: coupled inverse mass, sum = -73.233 1/m_e
light: same, diagonalization = -73.209 1/m_e
light: coupled in-plane mass = -0.01365 m_e
Strengths in units of |P|^2/3:
heavy: in plane = 3.0000, along z = 0.0000
light: in plane = 1.0000, along z = 4.0000
Main model, 2D excitons with diagonal masses:
heavy: reduced mass = 0.06250 m_e
heavy: decay length = 80.00 bohr
heavy: binding = 0.001250 hartree = 0.03401 eV
heavy: contact density = 9.9472e-05 bohr^-2
light: reduced mass = 0.07143 m_e
light: decay length = 70.00 bohr
light: binding = 0.001429 hartree = 0.03887 eV
light: contact density = 1.2992e-04 bohr^-2
In-plane peak ratio, diagonal masses = 2.2969
heavy: coupled reduced mass = 0.06395 m_e
light: coupled reduced mass = 0.08178 m_e
In-plane peak ratio, coupled masses = 1.8344
tests ok
```
